# When aligned sliding-ferroelectric interfaces close the gap: threshold and first corrections: verification in Python

```python
# Result under test: N aligned ferroelectric interfaces, each giving an electron
# energy step delta, close the gap Eg of a layered stack at N = Eg/delta.
# Beyond this, n electrons per area move from one end layer to the other:
#   n = (N*delta - Eg)/(C*N + 2/g),  C = e^2 d/(eps0 eps),  g = m/(pi hbar^2).
# d: layer spacing, eps: out-of-plane permittivity, m: in-plane band mass,
# t: interlayer hopping, w: interband coupling inside one layer.
# Energies are in eV, lengths in nm, areal densities in nm^-2 unless stated.
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

gap = 1.5
step = 0.060
spacing = 0.65
permittivity = 6.0
mass_ratio = 0.5
hopping = 0.020
interband = 0.020
temperature = 300.0
e, eps0, hbar = const.e, const.epsilon_0, const.hbar
k_ev = const.k / e
charging = e * spacing * 1e-9 / (eps0 * permittivity) * 1e18
dos = mass_ratio * const.m_e / (math.pi * hbar**2) * e * 1e-18
threshold = gap / step
n_threshold = round(threshold)
assert abs(threshold - n_threshold) < 1e-9

# Additivity: explicit point-dipole lattices, continuum used only beyond radius.
lattice = 0.32
cell_area = math.sqrt(3) / 2 * lattice**2
radius = 200 * lattice
index = np.arange(-240, 241)
ia, ib = np.meshgrid(index, index)
r2 = lattice**2 * (ia**2 + ib**2 + ia * ib)
r2 = r2[r2 < radius**2]
dipole_area = eps0 * step                     # C/m
dipole_cell = dipole_area * cell_area * 1e-18  # C m


def sheet_potential(z):
    near = np.sum(z / (r2 + z*z)**1.5) * 1e18
    far = 2 * math.pi / cell_area * z / math.sqrt(radius**2 + z*z) * 1e18
    return dipole_cell * (near + far) / (4 * math.pi * eps0)


lattice_drop = 2 * sum(sheet_potential(spacing * k)
                       for k in range(1, n_threshold + 1))
assert abs(lattice_drop / (n_threshold * step) - 1) < 3e-4


# Full layer-by-layer electrostatics with Fermi-Dirac carriers in every layer.
def solve_stack(n_int, temp):
    kt = k_ev * temp

    def march(u0):
        u, total, levels = u0, 0.0, [u0]
        for j in range(n_int + 1):
            electrons = dos * kt * np.logaddexp(0, -(gap + u) / kt)
            holes = dos * kt * np.logaddexp(0, u / kt)
            total += electrons - holes
            if j < n_int:
                u += step - charging * total
                levels.append(u)
        return total, levels

    root = brentq(lambda u: march(u)[0], -gap - 2, 1.0,
                  xtol=1e-15, maxiter=1000)
    levels = march(root)[1]
    return levels[-1] - levels[0]


def cold_density(n_int):
    return max(0.0, n_int*step - gap) / (charging*n_int + 2/dos)


def cold_drop(n_int):
    return n_int * step - charging * n_int * cold_density(n_int)


assert abs(solve_stack(24, 2.0) - 24 * step) < 1e-6
assert solve_stack(26, 2.0) < 26 * step - 0.05
for count in (30, 40, 60):
    removed_full = count * step - solve_stack(count, 2.0)
    removed_formula = charging * count * cold_density(count)
    assert abs(removed_full / removed_formula - 1) < 1e-3

second_layer = next(n for n in range(26, 2000)
                    if cold_density(n)/dos > step - charging*cold_density(n))
assert second_layer > 60

# Thermal two-end-layer formula against the full solution. Carriers in the
# neighbouring layers, left out of the formula, are expected to matter by a few %.
kt_room = k_ev * temperature


def thermal_gap(n_int):
    def balance(x):
        n = dos * kt_room * np.logaddexp(0, -x / (2 * kt_room))
        return x - (gap - n_int * step) - charging * n_int * n
    return brentq(balance, -1.0, 3.0)


room_drop = {n: solve_stack(n, temperature) for n in range(15, 41)}
room_gap = gap - room_drop[n_threshold]
assert abs(thermal_gap(n_threshold) / room_gap - 1) < 0.06
room_onset = next(n for n in range(15, 41) if n*step - room_drop[n] > step)


# Interlayer hopping: lowest level of a tilted chain.
def edge_level(t, n_int=n_threshold):
    chain = np.diag(step * np.arange(n_int + 1))
    chain = chain - t * (np.eye(n_int + 1, k=1) + np.eye(n_int + 1, k=-1))
    return np.linalg.eigvalsh(chain)[0]


edge = edge_level(hopping)
assert abs(edge + hopping**2 / step) < hopping**4 / step**3
hopping_threshold = (gap + 2 * edge) / step


# Direct end-to-end coupling to leading order in t/step, tested by exact
# anticrossings of short stacks at t/step = 0.05. At N = 25 it is too large by a
# factor of about 1.8 for t = 20 meV and 6 for t = 40 meV, so the transfer times
# printed below are too short by the same factors.
def end_coupling(n_int, t, inter):
    return inter * (2 * t / step)**n_int / math.factorial(n_int)


def anticrossing(n_int, t, inter):
    size = n_int + 1
    tilt = np.diag(step * np.arange(size))
    hop = t * (np.eye(size, k=1) + np.eye(size, k=-1))
    mix = inter * np.eye(size)

    def splitting(offset_mev):
        local_gap = n_int * step + offset_mev * 1e-3
        ham = np.block([[tilt + hop, mix],
                        [mix, tilt - hop + local_gap * np.eye(size)]])
        levels = np.linalg.eigvalsh(ham)
        return (levels[size] - levels[size - 1]) * 1e3
    best = minimize_scalar(splitting, bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-10, "maxiter": 500})
    return best.fun * 1e-3


for count in (2, 3, 4):
    exact_split = anticrossing(count, 0.003, 0.003)
    assert abs(exact_split / (2*end_coupling(count, 0.003, 0.003)) - 1) < 0.05


def transfer_time(t):
    v = end_coupling(n_threshold, t, interband) * e
    return math.pi * hbar / (2 * v)


# One reversed interface at the middle of the threshold stack.
signs = np.ones(n_threshold)
signs[n_threshold // 2] = -1
levels = np.concatenate(([0.0], np.cumsum(signs * step)))
flipped_gap = np.min(levels + gap) - np.max(levels)
assert flipped_gap > 0

thickness = n_threshold * spacing
pair_bare = e / (4 * math.pi * eps0 * thickness * 1e-9)
open_polarization = dipole_area / (spacing * 1e-9) * 100
saturation = step / charging

print(f"Layer gap: {gap:.2f} eV")
print(f"Step per interface: {step*1e3:.0f} meV")
print(f"Layer spacing: {spacing:.2f} nm")
print(f"Out-of-plane relative permittivity: {permittivity:.1f}")
print(f"In-plane band mass: {mass_ratio:.2f} electron masses")
print(f"Threshold gap/step: {threshold:.2f} interfaces")
print(f"Layers at threshold: {n_threshold+1}")
print(f"End-layer separation at threshold: {thickness:.2f} nm")
print(f"Drop from point-dipole lattice sum: {lattice_drop:.4f} eV")
for trial in (0.050, 0.070):
    print(f"Threshold for {trial*1e3:.0f} meV step: {gap/trial:.1f} interfaces")
print(f"Average internal field: {step/spacing*10:.3f} MV/cm")
print(f"Dipole per area: {dipole_area*1e12:.3f} pC/m")
print(f"Open-circuit polarization: {open_polarization:.4f} uC/cm2")
print(f"Short-circuit polarization: {open_polarization*permittivity:.3f} uC/cm2")
print(f"Charging constant C: {charging:.3f} eV nm2")
print(f"Density of states per band g: {dos:.3f} 1/(eV nm2)")
print(f"Thick-stack limit of n: {saturation*1e14:.3e} cm^-2")
for count in (25, 26, 30, 40):
    print(f"N={count}: unscreened drop {count*step:.3f} eV")
    print(f"N={count}: n at 0 K {cold_density(count)*1e14:.3e} cm^-2")
    print(f"N={count}: drop at 0 K {cold_drop(count):.4f} eV")
    print(f"N={count}: drop at 300 K {room_drop[count]:.4f} eV")
print(f"N=20: drop at 300 K {room_drop[20]:.4f} eV")
print(f"Second layers fill at 0 K from N = {second_layer}")
print(f"Thermal energy at 300 K: {kt_room*1e3:.2f} meV")
print(f"N=25, 300 K: remaining gap, all layers {room_gap*1e3:.1f} meV")
print(f"N=25, 300 K: same, end layers only {thermal_gap(25)*1e3:.1f} meV")
print(f"300 K loss first exceeds one step at N = {room_onset}")
print(f"Interlayer hopping t: {hopping*1e3:.0f} meV")
print(f"Edge shift per band, diagonalized: {-edge*1e3:.2f} meV")
print(f"Edge shift per band, t^2/step: {hopping**2/step*1e3:.2f} meV")
print(f"Threshold with hopping: {hopping_threshold:.2f} interfaces")
print(f"Gap at N=25 with one reversed interface: {flipped_gap*1e3:.0f} meV")
print(f"Pair attraction across stack, unscreened: {pair_bare*1e3:.1f} meV")
print(f"Pair attraction, unbounded isotropic medium of permittivity 6: {pair_bare/permittivity*1e3:.1f} meV")
print(f"Interband coupling w: {interband*1e3:.0f} meV")
print(f"Leading-order end-to-end coupling V, N=25: {end_coupling(25, hopping, interband):.1e} eV")
print(f"Leading-order transfer time, t=20 meV: {transfer_time(0.020):.1e} s")
print(f"Leading-order transfer time, t=40 meV: {transfer_time(0.040):.1e} s")
print("done: every assertion held")
```

Printed output:

```
Layer gap: 1.50 eV
Step per interface: 60 meV
Layer spacing: 0.65 nm
Out-of-plane relative permittivity: 6.0
In-plane band mass: 0.50 electron masses
Threshold gap/step: 25.00 interfaces
Layers at threshold: 26
End-layer separation at threshold: 16.25 nm
Drop from point-dipole lattice sum: 1.5000 eV
Threshold for 50 meV step: 30.0 interfaces
Threshold for 70 meV step: 21.4 interfaces
Average internal field: 0.923 MV/cm
Dipole per area: 0.531 pC/m
Open-circuit polarization: 0.0817 uC/cm2
Short-circuit polarization: 0.490 uC/cm2
Charging constant C: 1.960 eV nm2
Density of states per band g: 2.089 1/(eV nm2)
Thick-stack limit of n: 3.061e+12 cm^-2
N=25: unscreened drop 1.500 eV
N=25: n at 0 K 0.000e+00 cm^-2
N=25: drop at 0 K 1.5000 eV
N=25: drop at 300 K 1.3475 eV
N=26: unscreened drop 1.560 eV
N=26: n at 0 K 1.156e+11 cm^-2
N=26: drop at 0 K 1.5011 eV
N=26: drop at 300 K 1.3595 eV
N=30: unscreened drop 1.800 eV
N=30: n at 0 K 5.020e+11 cm^-2
N=30: drop at 0 K 1.5048 eV
N=30: drop at 300 K 1.3887 eV
N=40: unscreened drop 2.400 eV
N=40: n at 0 K 1.134e+12 cm^-2
N=40: drop at 0 K 1.5109 eV
N=40: drop at 300 K 1.4167 eV
N=20: drop at 300 K 1.1938 eV
Second layers fill at 0 K from N = 130
Thermal energy at 300 K: 25.85 meV
N=25, 300 K: remaining gap, all layers 152.5 meV
N=25, 300 K: same, end layers only 147.7 meV
300 K loss first exceeds one step at N = 23
Interlayer hopping t: 20 meV
Edge shift per band, diagonalized: 6.34 meV
Edge shift per band, t^2/step: 6.67 meV
Threshold with hopping: 24.79 interfaces
Gap at N=25 with one reversed interface: 120 meV
Pair attraction across stack, unscreened: 88.6 meV
Pair attraction, unbounded isotropic medium of permittivity 6: 14.8 meV
Interband coupling w: 20 meV
Leading-order end-to-end coupling V, N=25: 5.1e-32 eV
Leading-order transfer time, t=20 meV: 2.0e+16 s
Leading-order transfer time, t=40 meV: 6.0e+08 s
done: every assertion held
```
